# Contraction error of Gaussian basis sets and the Raffenetti contraction: test program

```python
# Result under test: contracted functions phi = chi T span a subspace of the primitives chi,
# so the contraction error Delta = E_contracted - E_primitive of a variational method is >= 0,
# and Delta = 0 for an atom if the columns of T are the occupied SCF radial functions
# (Raffenetti general contraction) of the same atom, state and SCF model.
# Symbols: S overlap, h core Hamiltonian, D density, F Fock, G = J - K/2, t[l] radial
# contraction matrix, T = direct sum of kron(t[l], 1). Hartree atomic units, nonrelativistic Ag.
# Integrals over contracted shells are computed directly, not by transforming with T.
import numpy as np
from scipy.linalg import eigh, block_diag, cholesky, solve as lsolve
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
NP, A0, BETA = {0: 14, 1: 9, 2: 7}, {0: 0.04, 1: 0.3, 2: 0.15}, 3.0
EXP = {l: A0[l] * BETA ** np.arange(NP[l] - 1, -1, -1) for l in NP}  # tight first
OFF = {0: 0, 1: NP[0], 2: NP[0] + 3 * NP[1]}
BAS, ERI = {'prim': None}, {}

def build(t, charge=0, spin=1):
    if t is None:
        shells = [[l, [float(a), 1.0]] for l in NP for a in EXP[l]]
    else:
        shells = [[l] + [[float(a)] + [float(x) for x in row] for a, row in zip(EXP[l], t[l])]
                  for l in sorted(t)]
    return gto.M(atom='Ag 0 0 0', basis={'Ag': shells}, charge=charge, spin=spin, verbose=0)

def hcore(mol):
    return mol.intor('int1e_kin') + mol.intor('int1e_nuc')

molp = build(None)
S, H = molp.intor('int1e_ovlp'), hcore(molp)
N = S.shape[0]

def lblock(M, l):  # average over m of the l block
    d = 2 * l + 1
    return sum(M[np.ix_(OFF[l] + d * np.arange(NP[l]) + m, OFF[l] + d * np.arange(NP[l]) + m)]
               for m in range(d)) / d
SL = {l: lblock(S, l) for l in NP}

def normed(t):
    return {l: t[l] / np.sqrt(np.einsum('ka,kj,ja->a', t[l], SL[l], t[l])) for l in t}

def tmat(name):
    return block_diag(*[np.kron(BAS[name][l], np.eye(2 * l + 1)) for l in NP])

def run(name, kind, charge=0, dm0=None):
    mol = build(BAS[name], charge, 1 - charge)
    if name not in ERI:
        ERI[name] = mol.intor('int2e', aosym='s8')
    mf = {'rohf': scf.ROHF, 'uhf': scf.UHF, 'rhf': scf.RHF, 'lda': dft.RKS}[kind](mol)
    if kind == 'lda':
        mf.xc, mf.small_rho_cutoff = 'lda,vwn', 0
        mf.grids.atom_grid, mf.grids.prune = (80, 50), None
    mf.chkfile, mf._eri = None, ERI[name]
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-9, 1e-6, 100
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf

def radial(C, e, occ):  # canonical occupied radial functions; tests sphericity
    Co, eo = C[:, occ > 0], np.asarray(e)[occ > 0]
    D, W, t, count = Co @ Co.T, (Co * eo) @ Co.T, {}, 0
    for l in NP:
        n, v = eigh(SL[l] @ lblock(D, l) @ SL[l], SL[l])
        assert np.max(np.minimum(abs(n), abs(n - 1))) < 1e-6
        v = v[:, n > 0.5]
        v = v @ eigh(v.T @ SL[l] @ lblock(W, l) @ SL[l] @ v)[1]
        t[l] = v * np.sign(v[np.argmax(abs(v), axis=0), np.arange(v.shape[1])])
        count += (2 * l + 1) * v.shape[1]
    assert count == Co.shape[1]
    return t

def leak(name, Co):
    T = tmat(name)
    B = T.T @ S @ Co
    return Co.shape[1] - np.trace(B.T @ lsolve(T.T @ S @ T, B))

for l in NP:
    print(f"l={l}: {NP[l]} primitives, exponents {EXP[l][-1]:.2f} to {EXP[l][0]:.1f} bohr^-2, ratio {BETA:.0f}")
ag = run('prim', 'rohf')
Ep, Dp, Co = ag.e_tot, np.array(ag.make_rdm1()), ag.mo_coeff[:, ag.mo_occ > 0]
R = radial(ag.mo_coeff, ag.mo_energy, ag.mo_occ)
assert [R[l].shape[1] for l in NP] == [5, 3, 2]
print(f"N primitive = {N}; E(Ag ROHF, primitive) = {Ep:.8f} Eh")
print("3d coefficients:", " ".join(f"{x:.4f}" for x in R[2][:, 0]))
print("4d coefficients:", " ".join(f"{x:.4f}" for x in R[2][:, 1]))
I = {l: np.eye(NP[l]) for l in NP}
GROUP = {0: 5, 1: 3, 2: 3}  # tightest primitives tied with 1s, 2p, 3d coefficients
BAS['raff'] = R
BAS['mixed'] = normed({l: R[l] @ (np.eye(R[l].shape[1]) + 0.3 * rng.normal(size=(R[l].shape[1],) * 2))
                       for l in NP})
BAS['raff+1'] = {l: np.hstack([R[l], I[l][:, -1:]]) for l in NP}
BAS['raff+2'] = {l: np.hstack([R[l], I[l][:, -2:]]) for l in NP}
BAS['seg'] = normed({l: np.hstack([R[l][:, :1] * (np.arange(NP[l]) < GROUP[l])[:, None],
                                   I[l][:, GROUP[l]:]]) for l in NP})
BAS['random'] = normed({l: rng.normal(size=(NP[l], 4)) for l in NP})

# one-electron transformation laws and interlacing for the fixed operator h
ep = eigh(H, S, eigvals_only=True)
for name in ('raff', 'seg', 'random'):
    T, m = tmat(name), build(BAS[name])
    Sc, Hc, n = m.intor('int1e_ovlp'), hcore(m), T.shape[1]
    assert np.linalg.matrix_rank(T) == n
    assert abs(Sc - T.T @ S @ T).max() < 1e-10 and abs(Hc - T.T @ H @ T).max() < 1e-7
    ec = eigh(Hc, Sc, eigvals_only=True)
    assert np.all(ec >= ep[:n] - 1e-6) and np.all(ec <= ep[N - n:] + 1e-6)
    print(f"lowest eigenvalue of h: {name} {ec[0]:.6f} Eh, primitive {ep[0]:.6f} Eh")

# neutral atom ROHF, each run from an independent initial guess
res = {}
for name in ('raff', 'mixed', 'raff+2', 'seg'):
    res[name] = run(name, 'rohf')
    d, lk = res[name].e_tot - Ep, leak(name, Co)
    print(f"Ag ROHF {name}: n = {tmat(name).shape[1]}, Delta = {d:.3e} Eh, leak = {lk:.3e}")
    if name == 'seg':
        assert d > 1e-6 and lk > 1e-10
    else:
        assert abs(d) < 1e-7 and abs(lk) < 1e-9
print(f"E(Ag ROHF, raff) = {res['raff'].e_tot:.8f} Eh; Delta(seg) = {(res['seg'].e_tot - Ep) * EV:.4f} eV")
TR, Dr = tmat('raff'), np.array(res['raff'].make_rdm1())
dD = max(abs(TR @ Dr[s] @ TR.T - Dp[s]).max() for s in (0, 1))
de = abs(np.sort(res['raff'].mo_energy) - np.sort(ag.mo_energy[ag.mo_occ > 0])).max()
assert dD < 2e-5 and de < 2e-5
print(f"raff vs primitive: max density diff {dD:.1e}, max orbital energy diff {de:.1e} Eh")
Ts, Ds = tmat('seg'), np.array(res['seg'].make_rdm1())[0]
jc, kc = res['seg'].get_jk(res['seg'].mol, Ds)
jp, kp = ag.get_jk(molp, Ts @ Ds @ Ts.T)
assert abs(jc - Ts.T @ jp @ Ts).max() < 1e-7 and abs(kc - Ts.T @ kp @ Ts).max() < 1e-7

# quadratic growth with relative coefficient error eta
noise, dq = {l: rng.normal(size=R[l].shape) for l in NP}, []
for eta in (2e-4, 4e-4):
    BAS[eta] = normed({l: R[l] * (1 + eta * noise[l]) for l in NP})
    dq.append(run(eta, 'rohf').e_tot - Ep)
    print(f"coefficient error eta = {eta:.0e}: Delta = {dq[-1]:.4e} Eh")
assert dq[0] > 1e-7 and abs(dq[1] / dq[0] - 4) < 0.1
print(f"ratio of the two errors = {dq[1] / dq[0]:.3f}")

# cation in the contraction of the neutral atom
cat = run('prim', 'rhf', 1, dm0=2 * Dp[1])
print(f"E(Ag+ RHF, primitive) = {cat.e_tot:.8f} Eh")
cats = {k: run(k, 'rhf', 1) for k in ('raff', 'raff+1', 'raff+2')}
dc = [cats[k].e_tot - cat.e_tot for k in cats]
for k, d in zip(cats, dc):
    print(f"Ag+ RHF in neutral {k}: n = {tmat(k).shape[1]}, Delta = {d:.4e} Eh")
assert dc[0] > dc[1] > dc[2] > 1e-8
D0 = np.array(cat.make_rdm1())
D1 = TR @ np.array(cats['raff'].make_rdm1()) @ TR.T
dl = D1 - D0
t1 = np.sum((H + np.array(cat.get_veff(cat.mol, D0))) * dl)
t2 = 0.5 * np.sum(np.array(cat.get_veff(cat.mol, dl)) * dl)
P = np.diag(cat.mo_coeff.T @ S @ D1 @ S @ cat.mo_coeff) / 2
occ = cat.mo_occ > 0
spec = 2 * np.sum(cat.mo_energy * (P - cat.mo_occ / 2))
lam, gap = P[~occ].sum(), cat.mo_energy[~occ].min() - cat.mo_energy[occ].max()
assert abs(t1 + t2 - dc[0]) < 1e-7 and abs(spec - t1) < 1e-6 and t1 >= 2 * gap * lam > 0
print(f"tr(F delta) = {t1:.6f} Eh, spectral form = {spec:.6f} Eh, (1/2)tr(delta G) = {t2:.6f} Eh")
print(f"sum = {t1 + t2:.6f} Eh; lambda = {lam:.4e}, gap = {gap:.4f} Eh, 2 gap lambda = {2 * gap * lam:.6f} Eh")
shift = np.sort(cats['raff'].mo_energy[cats['raff'].mo_occ > 0]) - np.sort(cat.mo_energy[occ])
assert shift.min() < -1e-4
print(f"Ag+ orbital energy shift raff - primitive: 1s {shift[0]:.5f}, min {shift.min():.5f}, max {shift.max():.5f} Eh")
ipp, ipc = cat.e_tot - Ep, cats['raff'].e_tot - res['raff'].e_tot
print(f"ionization energy primitive = {ipp:.6f} Eh = {ipp * EV:.4f} eV")
print(f"ionization energy raff = {ipc:.6f} Eh = {ipc * EV:.4f} eV; error {(ipc - ipp) * EV:.4f} eV")

# UHF: restricted contraction fails, union of alpha and beta radial functions works
uhf = run('prim', 'uhf', dm0=Dp)
du = run('raff', 'uhf', dm0=Dr).e_tot - uhf.e_tot
ta, tb = (radial(uhf.mo_coeff[s], uhf.mo_energy[s], uhf.mo_occ[s]) for s in (0, 1))
BAS['union'] = {}
for l in NP:
    U = cholesky(SL[l])
    BAS['union'][l] = lsolve(U, np.linalg.qr(U @ np.hstack([ta[l], tb[l]]))[0])
Tu = tmat('union')
X = lsolve(Tu.T @ S @ Tu, Tu.T @ S)
du2 = run('union', 'uhf', dm0=np.array([X @ Dp[s] @ X.T for s in (0, 1)])).e_tot - uhf.e_tot
assert du > 1e-6 and abs(du - (Ep - uhf.e_tot)) < 1e-7 and abs(du2) < 1e-7
print(f"E(Ag UHF, primitive) = {uhf.e_tot:.8f} Eh; E_ROHF - E_UHF = {Ep - uhf.e_tot:.4e} Eh")
print(f"UHF Delta: raff {du:.4e} Eh; alpha+beta union (n = {Tu.shape[1]}) {du2:.1e} Eh")

# LDA for Ag+: HF orbitals versus LDA orbitals as contraction
lda = run('prim', 'lda', 1, dm0=D0)
BAS['catHF'] = radial(cat.mo_coeff, cat.mo_energy, cat.mo_occ)
BAS['catLDA'] = radial(lda.mo_coeff, lda.mo_energy, lda.mo_occ)
dhh = run('catHF', 'rhf', 1).e_tot - cat.e_tot
dlh, dll = (run(k, 'lda', 1).e_tot - lda.e_tot for k in ('catHF', 'catLDA'))
assert abs(dhh) < 1e-7 and abs(dll) < 1e-7 and dlh > 1e-6
print(f"E(Ag+ LDA, primitive) = {lda.e_tot:.8f} Eh; minimal n = {tmat('catHF').shape[1]}")
print(f"Ag+ Delta: RHF in HF contraction {dhh:.1e}, LDA in LDA {dll:.1e}, LDA in HF {dlh:.4e} Eh")

# two-electron ion Ag45+, s primitives, full CI by explicit diagonalization
def fci2(cols):
    m = build({0: cols}, 45, 0)
    w, v = eigh(m.intor('int1e_ovlp'))
    Y = v / np.sqrt(w)
    n, h = len(w), Y.T @ hcore(m) @ Y
    g = np.einsum('pqrs,pi,qj,rk,sl->ikjl', m.intor('int2e').reshape((n,) * 4), Y, Y, Y, Y, optimize=True)
    return eigh(np.kron(h, np.eye(n)) + np.kron(np.eye(n), h) + g.reshape(n * n, n * n),
                eigvals_only=True)[0]
he = scf.RHF(build({0: I[0]}, 45, 0))
he.chkfile, he.init_guess, he.conv_tol, he.conv_tol_grad = None, '1e', 1e-9, 1e-6
he.kernel()
assert he.converged
Ef = fci2(I[0])
print(f"Ag45+ (14s): RHF {he.e_tot:.7f} Eh, FCI {Ef:.7f} Eh, E_corr {Ef - he.e_tot:.6f} Eh")
free, df = [4, 3, 5], []
for k in range(4):
    df.append(fci2(np.hstack([he.mo_coeff[:, :1], I[0][:, free[:k]]])) - Ef)
    extra = " ".join(f"{EXP[0][j]:.1f}" for j in free[:k])
    print(f"Ag45+ FCI Delta, 1s + free exponents [{extra}] bohr^-2: {df[-1]:.6f} Eh")
assert abs(df[0] - (he.e_tot - Ef)) < 1e-7 and df[0] > 1e-3
assert df[0] > df[1] > df[2] > df[3] > 1e-8
print(f"1 Eh = {EV:.6f} eV")
print("tests ok")
```

Output:

```
l=0: 14 primitives, exponents 0.04 to 63772.9 bohr^-2, ratio 3
l=1: 9 primitives, exponents 0.30 to 1968.3 bohr^-2, ratio 3
l=2: 7 primitives, exponents 0.15 to 109.3 bohr^-2, ratio 3
N primitive = 76; E(Ag ROHF, primitive) = -5194.99384511 Eh
3d coefficients: 0.0757 0.3127 0.5965 0.2529 -0.0066 0.0070 -0.0025
4d coefficients: -0.0249 -0.1030 -0.1899 0.1387 0.5704 0.4063 0.1254
lowest eigenvalue of h: raff -1104.077791 Eh, primitive -1104.159738 Eh
lowest eigenvalue of h: seg -1104.158250 Eh, primitive -1104.159738 Eh
lowest eigenvalue of h: random -569.439409 Eh, primitive -1104.159738 Eh
Ag ROHF raff: n = 24, Delta = 8.185e-12 Eh, leak = -3.553e-15
Ag ROHF mixed: n = 24, Delta = 4.547e-12 Eh, leak = -3.553e-15
Ag ROHF raff+2: n = 42, Delta = 4.547e-12 Eh, leak = -7.105e-15
Ag ROHF seg: n = 56, Delta = 5.445e-01 Eh, leak = 6.578e-05
E(Ag ROHF, raff) = -5194.99384511 Eh; Delta(seg) = 14.8167 eV
raff vs primitive: max density diff 1.3e-09, max orbital energy diff 1.3e-07 Eh
coefficient error eta = 2e-04: Delta = 3.9426e-05 Eh
coefficient error eta = 4e-04: Delta = 1.5762e-04 Eh
ratio of the two errors = 3.998
E(Ag+ RHF, primitive) = -5194.77862924 Eh
Ag+ RHF in neutral raff: n = 24, Delta = 2.5542e-03 Eh
Ag+ RHF in neutral raff+1: n = 33, Delta = 1.6390e-04 Eh
Ag+ RHF in neutral raff+2: n = 42, Delta = 1.9738e-06 Eh
tr(F delta) = 0.002328 Eh, spectral form = 0.002328 Eh, (1/2)tr(delta G) = 0.000226 Eh
sum = 0.002554 Eh; lambda = 1.0585e-03, gap = 0.6150 Eh, 2 gap lambda = 0.001302 Eh
Ag+ orbital energy shift raff - primitive: 1s -0.05391, min -0.05391, max -0.02395 Eh
ionization energy primitive = 0.215216 Eh = 5.8563 eV
ionization energy raff = 0.217770 Eh = 5.9258 eV; error 0.0695 eV
E(Ag UHF, primitive) = -5194.99428274 Eh; E_ROHF - E_UHF = 4.3763e-04 Eh
UHF Delta: raff 4.3763e-04 Eh; alpha+beta union (n = 47) -1.1e-11 Eh
E(Ag+ LDA, primitive) = -5192.10287827 Eh; minimal n = 23
Ag+ Delta: RHF in HF contraction 2.7e-12, LDA in LDA -6.4e-12, LDA in HF 4.9752e-02 Eh
Ag45+ (14s): RHF -2179.0691254 Eh, FCI -2179.0835127 Eh, E_corr -0.014387 Eh
Ag45+ FCI Delta, 1s + free exponents [] bohr^-2: 0.014387 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3] bohr^-2: 0.013977 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3 2362.0] bohr^-2: 0.003429 Eh
Ag45+ FCI Delta, 1s + free exponents [787.3 2362.0 262.4] bohr^-2: 0.000289 Eh
1 Eh = 27.211386 eV
tests ok
```
